**Double counting of Fock exchange in one-shot GW on a global hybrid**

A hybrid with exact-exchange fraction *a* has the potential v_hyb = a Σx + v_sl, where Σx is the full Fock exchange operator and v_sl the semilocal remainder. Subtracting only v_sl in GW leaves a static error a⟨Σx⟩, and subtracting the full parent potential leaves a⟨Σx − v_x⟩, where v_x is the parent's semilocal exchange potential. For linear BeH2 the program asserts both identities at three values of *a*, using two-electron integrals and separately built grid potentials. It also asserts that the correct recipe agrees with a Dyson equation in which nothing is subtracted. The correlation self-energy from RPA poles is compared with an imaginary-frequency integral, and the renormalization factor Z with the numerical response of the root. At *a* = 0.25 the output shows the HOMO too low by 3.29 eV and the LUMO by 0.36 eV when only v_sl is subtracted. The correct ionization energy, 11.81 eV, lies 0.24 eV below a CCSD(T) energy difference in the same basis, while the faulty one lies 3.05 eV above it. Runs with a larger basis and a longer bond show how the energies respond to these two changes. They don't bound the basis error of the LUMO and the gap: none of the basis sets has added diffuse functions, which can bring a different empty level below the LUMO followed here and narrow the gap markedly.

## Numerical check

```python
"""
Result under test: one-shot GW on a global hybrid must subtract the whole
hybrid potential  v_hyb = a*Sigma_x + v_sl,  v_sl = (1-a)*v_x + v_c.
Subtracting v_sl alone adds a*<Sigma_x> to the static part of the
quasiparticle equation; subtracting the full parent v_x + v_c instead adds
a*<Sigma_x - v_x>. The quasiparticle energy moves by a renormalized amount.

Symbols: a = exact-exchange fraction, Sigma_x = full Fock exchange,
Sigma_c(E) = GW correlation self-energy, h = kinetic + nuclear attraction,
J = Hartree potential, eps = hybrid eigenvalue, Z = 1/(1 - dSigma_c/dE).
Unless labelled otherwise, arrays with two entries hold the HOMO and the LUMO.
Internal unit: hartree.
System: linear BeH2, all electrons, PBE-based hybrids, RPA screening.
"""
import numpy as np
from types import SimpleNamespace
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto, scf, dft, cc, ao2mo, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]


def molecule(basis, length, charge=0):
    return gto.M(atom=f"Be 0 0 0; H 0 0 {length}; H 0 0 {-length}",
                 basis=basis, charge=charge, spin=charge, verbose=0)


def hybrid_gw(basis, length, a):
    """Hybrid SCF, its matrix elements, and the spectral form of Sigma_c."""
    mol = molecule(basis, length)
    eri = mol.intor("int2e", aosym="s8")
    mf = dft.RKS(mol)
    mf.xc = f"{a}*HF + {1 - a}*PBE, PBE"
    mf.grids.level = 2
    mf.conv_tol = 1e-11
    mf._eri = eri
    mf.kernel()
    assert mf.converged
    energy, coeff = mf.mo_energy, mf.mo_coeff
    no = mol.nelectron // 2
    occ, vir = coeff[:, :no], coeff[:, no:]
    pair = coeff[:, [no - 1, no]]
    density = mf.make_rdm1()

    def element(matrix):
        return np.einsum("pn,pq,qn->n", pair, np.asarray(matrix), pair)

    def grid_potential(functional):
        return element(mf._numint.nr_rks(mol, mf.grids, functional,
                                         density)[2])

    hartree = mf.get_j(mol, density)
    r = SimpleNamespace(a=a, no=no, nbas=mol.nao, energy=energy)
    r.eps = energy[[no - 1, no]]
    r.h_j = element(mf.get_hcore() + hartree)
    r.v_hyb = element(np.asarray(mf.get_veff(mol, density)) - hartree)
    r.v_sl = grid_potential(f"{1 - a}*PBE, PBE")
    r.v_parent = grid_potential("PBE, PBE")
    r.v_x = grid_potential("PBE,")
    exchange = ao2mo.general(eri, (pair, occ, pair, occ), compact=False)
    r.sig_x = -np.einsum("nini->n", exchange.reshape(2, no, 2, no))

    # RPA excitations of the closed shell and their coupling to each state
    r.gaps = (energy[None, no:] - energy[:no, None]).ravel()
    r.kernel = ao2mo.general(eri, (occ, vir, occ, vir), compact=False)
    r.coupling = ao2mo.general(eri, (pair, coeff, occ, vir), compact=False)
    r.coupling = r.coupling.reshape(2, len(energy), len(r.gaps))
    root = np.sqrt(r.gaps)
    omega2, vectors = np.linalg.eigh(
        np.diag(r.gaps**2) + 4 * root[:, None] * r.kernel * root)
    assert omega2.min() > 0
    omega = np.sqrt(omega2)
    amplitudes = root[:, None] * vectors / np.sqrt(omega)
    r.weight = 2 * (r.coupling @ amplitudes)**2
    side = np.where(np.arange(len(energy)) < no, -1.0, 1.0)
    r.poles = energy[:, None] + side[:, None] * omega
    return r


def sigma_c(r, n, e):
    return np.sum(r.weight[n] / (e - r.poles))


def renorm(r, n, e):
    return 1 / (1 + np.sum(r.weight[n] / (e - r.poles)**2))


def quasiparticle(r, n, static):
    """Root of E = static + Sigma_c(E) in the pole-free window at the gap."""
    active = r.weight[n] > 1e-8
    low = r.poles[:r.no][active[:r.no]].max()
    high = r.poles[r.no:][active[r.no:]].min()
    return brentq(lambda e: e - static - sigma_c(r, n, e),
                  low + 1e-10, high - 1e-10, xtol=1e-12)


def recipe(r, subtracted):
    static = r.eps + r.sig_x - subtracted
    return np.array([quasiparticle(r, n, static[n]) for n in (0, 1)])


def sigma_c_imaginary(r, n, mu, points=100):
    """Sigma_c at mid-gap from G*W on the imaginary axis, by inversion."""
    t, wt = np.polynomial.legendre.leggauss(points)
    total = 0.0
    x = mu - r.energy
    for freq, dw in zip((1 + t) / (1 - t), 2 * wt / (1 - t)**2):
        inverse_chi0 = -(r.gaps**2 + freq**2) / (4 * r.gaps)
        solved = np.linalg.solve(np.diag(inverse_chi0) - r.kernel,
                                 r.coupling[n].T)
        w_corr = np.einsum("mk,km->m", r.coupling[n], solved)
        total -= dw / np.pi * np.sum(w_corr * x / (x**2 + freq**2))
    return total


BASIS, LENGTH, FRACTION = "def2-tzvpp", 1.33, 0.25
scan = {a: hybrid_gw(BASIS, LENGTH, a) for a in (0.0, FRACTION, 0.5)}

# Matrix elements: eigenvalues against integrals and grid potentials
for a, r in scan.items():
    residual = r.eps - r.v_sl - r.h_j
    assert np.allclose(residual, a * r.sig_x, atol=2e-5)
    assert np.allclose(r.v_hyb - r.v_parent, a * (r.sig_x - r.v_x),
                       atol=2e-5)

r = scan[FRACTION]
right = recipe(r, r.v_hyb)
wrong = recipe(r, r.v_sl)
parent = recipe(r, r.v_parent)
direct = np.array([quasiparticle(r, n, r.h_j[n] + r.sig_x[n])
                   for n in (0, 1)])
assert np.allclose(right, direct, atol=2e-5)

# Correlation self-energy and renormalization by independent roads
mu = r.eps.mean()
spectral = np.array([sigma_c(r, n, mu) for n in (0, 1)])
imaginary = np.array([sigma_c_imaginary(r, n, mu) for n in (0, 1)])
assert np.allclose(spectral, imaginary, atol=1e-6)
z = np.array([renorm(r, n, right[n]) for n in (0, 1)])
step = 1e-4
for n in (0, 1):
    base = r.h_j[n] + r.sig_x[n]
    response = (quasiparticle(r, n, base + step)
                - quasiparticle(r, n, base - step)) / (2 * step)
    assert abs(response - z[n]) < 1e-4
assert np.all(z > 0.5)

# Size and sign of the two faults
double = FRACTION * r.sig_x
shift = wrong - right
ratio = shift / double
assert np.all((ratio > 0) & (ratio < 1))
assert np.allclose(shift, z * double, rtol=0.10)
parent_shift = parent - right
assert parent_shift[0] < 0 < parent_shift[1]
gap_right, gap_wrong, gap_parent = (
    e[1] - e[0] for e in (right, wrong, parent))
assert gap_wrong > gap_right and gap_parent > gap_right

# Starting-point dependence with and without the double count
ip_right = {a: -recipe(s, s.v_hyb)[0] for a, s in scan.items()}
ip_wrong = {a: -recipe(s, s.v_sl)[0] for a, s in scan.items()}
spread_right = np.ptp(list(ip_right.values()))
spread_wrong = np.ptp(list(ip_wrong.values()))
assert spread_right < 0.5 * spread_wrong

# Vertical ionization energy from CCSD(T) total energies, same basis
neutral = scf.RHF(molecule(BASIS, LENGTH))
neutral.conv_tol = 1e-10
neutral.kernel()
cc_neutral = cc.CCSD(neutral)
cc_neutral.kernel()
orb = neutral.mo_coeff
alpha, beta = orb[:, :r.no], orb[:, :r.no - 1]
cation = scf.UHF(molecule(BASIS, LENGTH, charge=1))
cation.conv_tol = 1e-10
cation.kernel(dm0=np.array([alpha @ alpha.T, beta @ beta.T]))
cc_cation = cc.UCCSD(cation)
cc_cation.kernel()
assert neutral.converged and cation.converged
assert cc_neutral.converged and cc_cation.converged
ip_cc = (cc_cation.e_tot + cc_cation.ccsd_t()
         - cc_neutral.e_tot - cc_neutral.ccsd_t())
assert abs(-right[0] - ip_cc) < 0.5 * abs(-wrong[0] - ip_cc)

# Neglected effects: finite basis and choice of bond length
large = hybrid_gw("def2-qzvpp", LENGTH, FRACTION)
right_large = recipe(large, large.v_hyb)
shift_large = recipe(large, large.v_sl) - right_large
short, long_bond = (hybrid_gw("def2-svp", d, FRACTION)
                    for d in (LENGTH, LENGTH + 0.02))
bond_change = recipe(long_bond, long_bond.v_hyb) - recipe(short, short.v_hyb)


def show(label, values, unit="eV", scale=EV):
    values = np.atleast_1d(values) * scale
    print(f"{label}: " + "  ".join(f"{v:.3f}" for v in values) + f" {unit}")


print(f"BeH2, Be-H length: {LENGTH:.2f} angstrom; basis {BASIS}, "
      f"{r.nbas} functions")
print(f"exact-exchange fraction a: {FRACTION:.2f}")
print("Two values on a line: HOMO, then LUMO, unless labelled otherwise")
show("hybrid eigenvalue eps", r.eps)
show("<h+J>", r.h_j)
show("<Sigma_x>", r.sig_x)
show("<v_hyb>, whole hybrid potential", r.v_hyb)
show("<v_sl>, semilocal part of hybrid", r.v_sl)
show("<v_x+v_c>, full PBE potential", r.v_parent)
show("<v_x>, full PBE exchange", r.v_x)
show("eps - <v_hyb> - <h+J>, correct check", r.eps - r.v_hyb - r.h_j)
show("eps - <v_sl> - <h+J>, faulty check", r.eps - r.v_sl - r.h_j)
show("a<Sigma_x>, static double count", double)
show("a<Sigma_x-v_x>, full-PBE static error", FRACTION * (r.sig_x - r.v_x))
show("Sigma_c at correct root",
     np.array([sigma_c(r, n, right[n]) for n in (0, 1)]))
show("Sigma_c at mid-gap, RPA poles", spectral)
show("Sigma_c at mid-gap, imaginary axis", imaginary)
show("Z at correct root", z, "(no unit)", 1)
show("E, whole hybrid potential subtracted", right)
show("E, no-subtraction road", direct)
show("E, only v_sl subtracted", wrong)
show("E, full PBE potential subtracted", parent)
show("energy error, only v_sl", shift)
show("Z*a<Sigma_x>, linear estimate", z * double)
show("energy error / a<Sigma_x>", ratio, "(no unit)", 1)
show("energy error, full PBE", parent_shift)
show("gap, correct", gap_right)
show("gap, only v_sl subtracted", gap_wrong)
show("gap, full PBE subtracted", gap_parent)
for a in scan:
    show(f"ionization energy at a={a:.2f}, correct and only v_sl",
         np.array([ip_right[a], ip_wrong[a]]))
show("spread over a, correct and only v_sl",
     np.array([spread_right, spread_wrong]))
show("ionization energy, CCSD(T) difference", ip_cc)
show("ionization energy minus CCSD(T), correct", -right[0] - ip_cc)
show("ionization energy minus CCSD(T), only v_sl", -wrong[0] - ip_cc)
show("ionization energy minus CCSD(T), full PBE", -parent[0] - ip_cc)
print(f"larger basis def2-qzvpp: {large.nbas} functions")
show("change of correct E in larger basis", right_large - right)
show("energy error, only v_sl, larger basis", shift_large)
show("change of E for +0.02 angstrom, def2-svp", bond_change)
print("all assertions hold")
```

Printed output:

```
BeH2, Be-H length: 1.33 angstrom; basis def2-tzvpp, 47 functions
exact-exchange fraction a: 0.25
Two values on a line: HOMO, then LUMO, unless labelled otherwise
hybrid eigenvalue eps: -8.823  -0.745 eV
<h+J>: 3.738  3.751 eV
<Sigma_x>: -15.890  -1.515 eV
<v_hyb>, whole hybrid potential: -12.562  -4.497 eV
<v_sl>, semilocal part of hybrid: -8.589  -4.118 eV
<v_x+v_c>, full PBE potential: -11.163  -5.279 eV
<v_x>, full PBE exchange: -10.297  -4.644 eV
eps - <v_hyb> - <h+J>, correct check: 0.000  0.000 eV
eps - <v_sl> - <h+J>, faulty check: -3.972  -0.379 eV
a<Sigma_x>, static double count: -3.972  -0.379 eV
a<Sigma_x-v_x>, full-PBE static error: -1.398  0.782 eV
Sigma_c at correct root: 0.344  -0.822 eV
Sigma_c at mid-gap, RPA poles: -0.462  -0.549 eV
Sigma_c at mid-gap, imaginary axis: -0.462  -0.549 eV
Z at correct root: 0.865  0.947 (no unit)
E, whole hybrid potential subtracted: -11.808  1.414 eV
E, no-subtraction road: -11.808  1.414 eV
E, only v_sl subtracted: -15.100  1.056 eV
E, full PBE potential subtracted: -13.002  2.153 eV
energy error, only v_sl: -3.292  -0.359 eV
Z*a<Sigma_x>, linear estimate: -3.436  -0.359 eV
energy error / a<Sigma_x>: 0.829  0.948 (no unit)
energy error, full PBE: -1.195  0.739 eV
gap, correct: 13.222 eV
gap, only v_sl subtracted: 16.155 eV
gap, full PBE subtracted: 15.156 eV
ionization energy at a=0.00, correct and only v_sl: 11.393  11.393 eV
ionization energy at a=0.25, correct and only v_sl: 11.808  15.100 eV
ionization energy at a=0.50, correct and only v_sl: 12.043  18.859 eV
spread over a, correct and only v_sl: 0.649  7.465 eV
ionization energy, CCSD(T) difference: 12.047 eV
ionization energy minus CCSD(T), correct: -0.239 eV
ionization energy minus CCSD(T), only v_sl: 3.053 eV
ionization energy minus CCSD(T), full PBE: 0.956 eV
larger basis def2-qzvpp: 96 functions
change of correct E in larger basis: -0.111  -0.381 eV
energy error, only v_sl, larger basis: -3.263  -0.330 eV
change of E for +0.02 angstrom, def2-svp: 0.062  -0.024 eV
all assertions hold
```
